# Energy Cost of Fixed Supercell Volume for a Point Defect: test program

```python
"""
Result under test: a defect of relaxation volume dV in a periodic supercell of
perfect volume W has, at fixed volume, an energy higher than at zero stress by
    cost = B dV^2 / (2 W),        B = bulk modulus (hydrostatic pressure).
Also tested: pressure at fixed volume p = B dV / W; the additional shear cost
when the cell shape is clamped; and the fraction s of the cost by which the
clamped cell lies above an isolated defect (zero stress lies 1-s below it).
The continuum s is a large-cell limit for the elastic energy alone. In small
cells the discrete lattice changes s and can reverse which cell is closer to
the isolated defect.
C = stiffness, P = elastic dipole, N = number of sites, Omega = W / N.
Atomistic model units: Morse bond depth D = 1, perfect bond length = 1.
"""
import numpy as np
from scipy.optimize import minimize
from scipy import constants as const

TRACE = np.array([1.0, 1.0, 1.0, 0.0, 0.0, 0.0])


def cubic_stiffness(c11, c12, c44):
    c = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    c[:3, :3] += c12
    return c


def strain_energy(strain, stiffness, dipole, volume):
    return 0.5 * volume * strain @ stiffness @ strain - dipole @ strain


# ---- general crystal: volume held, shape free (engineering shear strains)
rng = np.random.default_rng(4)
worst_general = 0.0
for _ in range(20):
    m = rng.normal(size=(6, 6))
    stiff = m @ m.T + 2.0 * np.eye(6)
    dip = rng.normal(size=6)
    vol = 7.0
    free = np.linalg.solve(vol * stiff, dip)
    kkt = np.zeros((7, 7))
    kkt[:6, :6] = vol * stiff
    kkt[:6, 6] = kkt[6, :6] = TRACE
    held = np.linalg.solve(kkt, np.append(dip, 0.0))[:6]
    found = (strain_energy(held, stiff, dip, vol)
             - strain_energy(free, stiff, dip, vol))
    bulk = 1.0 / (TRACE @ np.linalg.solve(stiff, TRACE))
    relax = vol * TRACE @ free
    scale = abs(strain_energy(free, stiff, dip, vol))
    worst_general = max(worst_general,
                        abs(found - bulk * relax**2 / (2 * vol)) / scale)
assert worst_general < 1e-9

# ---- cubic crystal: volume and shape both clamped
c11, c12, c44, vol = 5.0, 2.0, 1.7, 3.0
stiff = cubic_stiffness(c11, c12, c44)
dip = np.array([1.0, 1.4, 0.3, 0.2, -0.5, 0.7])
free = np.linalg.solve(vol * stiff, dip)
clamped_cost = -strain_energy(free, stiff, dip, vol)
relax = vol * free[:3].sum()
dev = dip[:3] - dip[:3].mean()
formula = ((c11 + 2 * c12) / 3 * relax**2 / (2 * vol)
           + dev @ dev / (2 * vol * (c11 - c12))
           + dip[3:] @ dip[3:] / (2 * vol * c44))
assert abs(clamped_cost - formula) < 1e-12


# ---- clamped cell relative to isolated defect: reciprocal sum and integral
def response(direction, c11, c12, c44):
    """k . (Christoffel matrix)^-1 . k for unit vectors k."""
    mat = (c12 + c44) * direction[:, :, None] * direction[:, None, :]
    for i in range(3):
        mat[:, i, i] = c44 + (c11 - c44) * direction[:, i]**2
    sol = np.linalg.solve(mat, direction[:, :, None])[:, :, 0]
    return np.sum(direction * sol, axis=1)


def clamped_fraction(c11, c12, c44, width=1.0 / 40):
    """s for a simple cubic array; Gaussian core width in cell edges."""
    decay = 2 * np.pi * width
    nmax = int(np.ceil(5.6 / decay))
    axis = np.arange(-nmax, nmax + 1)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    n = n.reshape(-1, 3).astype(float)
    n2 = np.sum(n * n, axis=1)
    keep = (n2 > 0) & (n2 <= nmax**2)
    n, n2 = n[keep], n2[keep]
    total = np.sum(response(n / np.sqrt(n2)[:, None], c11, c12, c44)
                   * np.exp(-decay**2 * n2))
    z, wz = np.polynomial.legendre.leggauss(48)
    phi = 2 * np.pi * np.arange(96) / 96
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    rho = np.sqrt(1 - zz**2)
    unit = np.stack([rho * np.cos(pp), rho * np.sin(pp), zz], -1)
    f = response(unit.reshape(-1, 3), c11, c12, c44).reshape(zz.shape)
    average = np.sum(wz * f.mean(axis=1)) / 2
    integral = average * np.pi**1.5 / decay**3
    return (c11 + 2 * c12) / 3 * (integral - total)


b_iso, g_iso = 1.0, 0.6
s_iso = clamped_fraction(b_iso + 4 * g_iso / 3, b_iso - 2 * g_iso / 3, g_iso)
s_iso_formula = b_iso / (b_iso + 4 * g_iso / 3)
assert abs(s_iso - s_iso_formula) < 1e-5


# ---- atomistic fcc crystal with anharmonic bonds and one large impurity
ALPHA, MISFIT = 5.0, 0.05


class Crystal:
    def __init__(self, edge, impurity=True):
        size = 2 * edge
        grid = np.indices((size, size, size)).reshape(3, -1).T
        sites = grid[grid.sum(axis=1) % 2 == 0]
        self.n = len(sites)
        label = np.full((size, size, size), -1)
        label[tuple(sites.T)] = np.arange(self.n)
        steps = np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                          [1, 0, -1], [0, 1, 1], [0, 1, -1]])
        self.i = np.tile(np.arange(self.n), 6)
        self.j = np.concatenate([label[tuple(((sites + s) % size).T)]
                                 for s in steps])
        self.bond = np.repeat(steps, self.n, axis=0) / np.sqrt(2)
        self.rest = np.ones(len(self.i))
        if impurity:
            self.rest[(self.i == 0) | (self.j == 0)] += MISFIT

    def energy(self, x, free_volume=True):
        """x = displacements, then linear strain times sqrt(n)."""
        u = x[:-1].reshape(-1, 3)
        stretch = 1 + x[-1] / np.sqrt(self.n)
        d = self.bond + u[self.j] - u[self.i]
        length = np.sqrt(np.sum(d * d, axis=1))
        ex = np.exp(-ALPHA * (stretch * length - self.rest))
        slope = 2 * ALPHA * (1 - ex) * ex
        force = (slope * stretch / length)[:, None] * d
        grad = np.stack([np.bincount(self.j, force[:, a], self.n)
                         - np.bincount(self.i, force[:, a], self.n)
                         for a in range(3)], axis=1).ravel()
        gs = np.sum(slope * length) / np.sqrt(self.n) if free_volume else 0.0
        return np.sum((1 - ex)**2), np.append(grad, gs)

    def relax(self, free_volume, start=None):
        x0 = np.zeros(3 * self.n + 1) if start is None else start
        res = minimize(self.energy, x0, args=(free_volume,), jac=True,
                       method="L-BFGS-B",
                       options=dict(maxiter=5000, maxfun=10000, ftol=1e-17,
                                    gtol=1e-8, maxcor=20))
        value, grad = self.energy(res.x, free_volume)
        assert np.max(np.abs(grad)) < 1e-5
        return value, res.x


perfect = Crystal(2, impurity=False)
h = 1e-4
x = np.zeros(3 * perfect.n + 1)
curve = 0.0
for sign in (1, -1):
    x[-1] = sign * h * np.sqrt(perfect.n)
    curve += perfect.energy(x)[0] / perfect.n
bulk_omega = curve / h**2 / 9

rows = []
for edge in (4, 5, 6):
    cell = Crystal(edge)
    e_fixed, x_fixed = cell.relax(False)
    strain_slope = cell.energy(x_fixed)[1][-1] * np.sqrt(cell.n)
    pressure = -strain_slope / (3 * cell.n)
    e_free, x_free = cell.relax(True, x_fixed)
    v = cell.n * ((1 + x_free[-1] / np.sqrt(cell.n))**3 - 1)
    predicted = bulk_omega * v**2 / (2 * cell.n)
    rows.append((cell.n, v, e_fixed - e_free, predicted,
                 pressure / (bulk_omega * v / cell.n), e_fixed))
ratios = [r[2] / r[3] for r in rows]
assert all(abs(q - 1) < 0.03 for q in ratios)
assert abs(ratios[-1] - 1) < 0.5 * abs(ratios[0] - 1)
assert all(abs(r[4] - 1) < 0.03 for r in rows)

# size dependence of clamped energy: 1/N elastic term, then N^(-5/3) term
sizes = np.array([r[0] for r in rows], float)
design = np.stack([np.ones(3), 1 / sizes, sizes**(-5 / 3)], axis=1)
coef = np.linalg.solve(design, np.array([r[5] for r in rows]))
s_atoms = coef[1] / (bulk_omega * rows[-1][1]**2 / 2)
s_lattice = clamped_fraction(2.0, 1.0, 1.0)  # nearest-neighbour fcc ratios
# residual higher orders in 1/N limit the three-size extrapolation
assert abs(s_atoms - s_lattice) < 0.04

# ---- worked example: boron in silicon, rough typical inputs
a_si = 0.543                          # nm
C11, C12, C44 = 166.0, 64.0, 80.0     # GPa
dV = -0.015                           # nm^3
T = 1273.0                            # K
B = (C11 + 2 * C12) / 3
to_ev = 1e9 * 1e-27 / const.e         # GPa nm^3 to eV
kT = const.k * T / const.e
omega = a_si**3 / 8
s_si = clamped_fraction(C11, C12, C44)
G = (C11 - C12 + 3 * C44) / 5
assert 0 < s_si < 1

print("ATOMISTIC TEST (fcc, Morse bonds, depth D)")
print(f"alpha {ALPHA:.1f} per bond length, impurity bond misfit {MISFIT:.2f}")
print(f"B*Omega = {bulk_omega:.4f} D")
for r, q in zip(rows, ratios):
    print(f"N={r[0]}: dV/Omega={r[1]:.4f}, measured cost={r[2]:.6f} D, "
          f"formula={r[3]:.6f} D")
    print(f"   cost ratio={q:.4f}, pressure ratio={r[4]:.4f}")
print(f"s from atomistic size dependence = {s_atoms:.3f}")
print(f"s from reciprocal sum, finite core width, same crystal = {s_lattice:.3f}")
print(f"isotropic check B=1, G=0.6: s sum {s_iso:.5f}, "
      f"formula {s_iso_formula:.5f}")
print("SILICON WITH BORON (rough inputs)")
print(f"lattice constant = {a_si:.3f} nm, site volume = {omega:.5f} nm^3")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"B = {B:.1f} GPa = {B * to_ev:.1f} eV/nm^3")
print(f"dV = {dV:.4f} nm^3 = {dV / omega:.3f} site volumes")
print(f"T = {T:.0f} K, kT = {kT:.4f} eV")
print(f"s for silicon, cubic elasticity, simple cubic array of cells = {s_si:.3f}")
print(f"s for silicon, isotropic average (G={G:.1f} GPa) = "
      f"{B / (B + 4 * G / 3):.3f}")
for sites in (64, 216, 512):
    W = sites * omega
    cost = B * dV**2 / (2 * W) * to_ev
    print(f"{sites} sites: W = {W:.4f} nm^3, dV/W = {100 * dV / W:.3f} %")
    print(f"   cost = {cost:.5f} eV, pressure = {B * dV / W:.3f} GPa")
    print(f"   fixed volume, above isolated if large-cell s held = {s_si * cost:.5f} eV")
    print(f"   zero stress, below isolated if large-cell s held = {(1 - s_si) * cost:.5f} eV")
    print(f"   Boltzmann factor exp(-cost/kT) = {np.exp(-cost / kT):.3f}")

print("NEGLECTED EFFECTS, 64 sites")
W = 64 * omega
cost = B * dV**2 / (2 * W) * to_ev
B_prime = 4.0
V0 = W + dV
murnaghan = (B * W / B_prime * ((V0 / W)**B_prime / (B_prime - 1) + 1)
             - B * V0 / (B_prime - 1)) * to_ev
print(f"anharmonic (Murnaghan, perfect-crystal modulus assumed at zero stress, B'={B_prime:.0f}): cost = {murnaghan:.5f} eV, "
      f"change {100 * (murnaghan / cost - 1):.2f} %")
near_sites, near_change = 5, 0.20
print(f"modulus changed {100 * near_change:.0f} % on {near_sites} sites: "
      f"cost changes about {100 * near_sites * near_change / 64:.1f} %")
softening = 0.08
print(f"assumed thermal softening of B {100 * softening:.0f} %: "
      f"cost = {cost * (1 - softening):.5f} eV")
shape = np.array([0.8, 0.8, 1.4])
p_dip = B * dV * shape
dev = p_dip - p_dip.mean()
shear_cost = dev @ dev / (2 * W * (C11 - C12)) * to_ev
print(f"other defect, dipole ratios {shape[0]}:{shape[1]}:{shape[2]}, "
      f"shape clamped: extra {shear_cost:.5f} eV")
print(f"   extra relative to volume cost = {100 * shear_cost / cost:.1f} %")
print("PASS")
```

Printed output:

```
ATOMISTIC TEST (fcc, Morse bonds, depth D)
alpha 5.0 per bond length, impurity bond misfit 0.05
B*Omega = 33.3333 D
N=256: dV/Omega=0.3904, measured cost=0.009935 D, formula=0.009924 D
   cost ratio=1.0011, pressure ratio=1.0029
N=500: dV/Omega=0.3906, measured cost=0.005088 D, formula=0.005085 D
   cost ratio=1.0006, pressure ratio=1.0015
N=864: dV/Omega=0.3907, measured cost=0.002945 D, formula=0.002944 D
   cost ratio=1.0003, pressure ratio=1.0009
s from atomistic size dependence = 0.448
s from reciprocal sum, finite core width, same crystal = 0.453
isotropic check B=1, G=0.6: s sum 0.55556, formula 0.55556
SILICON WITH BORON (rough inputs)
lattice constant = 0.543 nm, site volume = 0.02001 nm^3
C11, C12, C44 = 166, 64, 80 GPa
B = 98.0 GPa = 611.7 eV/nm^3
dV = -0.0150 nm^3 = -0.750 site volumes
T = 1273 K, kT = 0.1097 eV
s for silicon, cubic elasticity, simple cubic array of cells = 0.408
s for silicon, isotropic average (G=68.4 GPa) = 0.518
64 sites: W = 1.2808 nm^3, dV/W = -1.171 %
   cost = 0.05373 eV, pressure = -1.148 GPa
   fixed volume, above isolated if large-cell s held = 0.02191 eV
   zero stress, below isolated if large-cell s held = 0.03182 eV
   Boltzmann factor exp(-cost/kT) = 0.613
216 sites: W = 4.3228 nm^3, dV/W = -0.347 %
   cost = 0.01592 eV, pressure = -0.340 GPa
   fixed volume, above isolated if large-cell s held = 0.00649 eV
   zero stress, below isolated if large-cell s held = 0.00943 eV
   Boltzmann factor exp(-cost/kT) = 0.865
512 sites: W = 10.2466 nm^3, dV/W = -0.146 %
   cost = 0.00672 eV, pressure = -0.143 GPa
   fixed volume, above isolated if large-cell s held = 0.00274 eV
   zero stress, below isolated if large-cell s held = 0.00398 eV
   Boltzmann factor exp(-cost/kT) = 0.941
NEGLECTED EFFECTS, 64 sites
anharmonic (Murnaghan, perfect-crystal modulus assumed at zero stress, B'=4): cost = 0.05331 eV, change -0.78 %
modulus changed 20 % on 5 sites: cost changes about 1.6 %
assumed thermal softening of B 8 %: cost = 0.04943 eV
other defect, dipole ratios 0.8:0.8:1.4, shape clamped: extra 0.01239 eV
   extra relative to volume cost = 23.1 %
PASS
```
